# Probability that a surface hydroxyl has a neighbour for two-point anchoring: verification in Python

```python
"""
Result under test: hydroxyls fill square-lattice sites independently with
probability p. A given hydroxyl has at least one occupied nearest-neighbour
site with probability P = 1 - (1 - p)**4.

Symbols: p = site occupation probability, P = partner probability,
a = lattice spacing, kT = thermal energy. Energies are in eV, lengths in nm.
The formula is compared with random sampling and with exact sums over all
fillings of a small periodic lattice. Reach, missing sites, correlations and
competition between molecules are then sized for the same example.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq

rng = np.random.default_rng(20240)
NEAREST = [(1, 0), (-1, 0), (0, 1), (0, -1)]
DIAGONAL = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def partner_formula(p, sites=4):
    return 1 - (1 - p) ** sites


def sample_partner(p, offsets, lattices=400, size=100):
    """Pooled estimate, error from lattice scatter, binomial error, count."""
    occupied = rng.random((lattices, size, size)) < p
    has_partner = np.zeros_like(occupied)
    for shift in offsets:
        has_partner |= np.roll(occupied, shift, axis=(1, 2))
    hydroxyls = occupied.sum(axis=(1, 2))
    paired = (occupied & has_partner).sum(axis=(1, 2))
    total = hydroxyls.sum()
    estimate = paired.sum() / total
    residual = paired - estimate * hydroxyls
    scatter_error = np.sqrt(lattices) * residual.std(ddof=1) / total
    binomial_error = np.sqrt(estimate * (1 - estimate) / total)
    return estimate, scatter_error, binomial_error, total


def enumerate_torus(rows, cols):
    """Count all fillings by number of hydroxyls and of neighbour pairs."""
    n = rows * cols
    states = np.arange(2 ** n, dtype=np.int64)
    bits = [((states >> s) & 1).astype(np.int8) for s in range(n)]
    number = np.zeros(2 ** n, dtype=np.int64)
    pairs = np.zeros(2 ** n, dtype=np.int64)
    for r in range(rows):
        for c in range(cols):
            here = bits[r * cols + c]
            number += here
            pairs += here & bits[((r + 1) % rows) * cols + c]
            pairs += here & bits[r * cols + (c + 1) % cols]
    chosen = bits[0] == 1
    partner = np.zeros(2 ** n, dtype=bool)
    for dr, dc in NEAREST:
        partner |= bits[(dr % rows) * cols + dc % cols] == 1
    key = number * 64 + pairs
    length = (n + 1) * 64
    all_count = np.bincount(key, minlength=length)
    chosen_count = np.bincount(key[chosen], minlength=length)
    paired_count = np.bincount(key[chosen & partner], minlength=length)
    index = np.arange(length)
    return n, index // 64, index % 64, all_count, chosen_count, paired_count


def torus_partner(table, p, attraction_over_kt=0.0):
    """Partner probability and mean neighbour number at fixed mean filling."""
    n, number, pairs, all_count, chosen_count, paired_count = table

    def weights(mu):
        return np.exp(attraction_over_kt * pairs + mu * number)

    def filling_error(mu):
        w = weights(mu) * all_count
        return (w * number).sum() / (n * w.sum()) - p

    w = weights(brentq(filling_error, -12, 12, xtol=1e-13))
    probability = (w * paired_count).sum() / (w * chosen_count).sum()
    mean_neighbours = (2 * (w * all_count * pairs).sum()
                       / (w * all_count * number).sum())
    return probability, mean_neighbours


def row_partner(rows, cols, p, attraction_over_kt):
    """Same probability by exact row-by-row sums, for larger lattices."""
    states = np.arange(2 ** cols)
    bits = (states[:, None] >> np.arange(cols)) & 1
    number = bits.sum(axis=1)
    pairs_in_row = (bits * np.roll(bits, 1, axis=1)).sum(axis=1)
    between_rows = np.exp(attraction_over_kt * (bits @ bits.T))

    def transfer(mu):
        half = np.exp(0.5 * (attraction_over_kt * pairs_in_row + mu * number))
        return half[:, None] * between_rows * half[None, :]

    def row_weights(step):
        return np.diag(np.linalg.matrix_power(step, rows))

    def filling_error(mu):
        w = row_weights(transfer(mu))
        return (w * number).sum() / (cols * w.sum()) - p

    step = transfer(brentq(filling_error, -6, 6, xtol=1e-13))
    chosen = bits[:, 0] == 1
    alone_in_row = chosen & (bits[:, 1] == 0) & (bits[:, -1] == 0)
    # The rows above and below must be empty at the chosen column.
    empty = ~chosen
    beside = step[np.ix_(empty, alone_in_row)]
    rest = np.linalg.matrix_power(step, rows - 2)[np.ix_(empty, empty)]
    isolated_weight = (beside * (rest @ beside)).sum()
    return 1 - isolated_weight / row_weights(step)[chosen].sum()


def saturate(occupied):
    """Random arrivals; each uses one random free neighbour if available."""
    rows, cols = occupied.shape
    free = occupied.ravel().tolist()
    order = rng.permutation(np.flatnonzero(occupied)).tolist()
    draws = rng.random(len(order)).tolist()
    double = single = 0
    for site, draw in zip(order, draws):
        if not free[site]:
            continue
        free[site] = False
        r, c = divmod(site, cols)
        near = [((r + dr) % rows) * cols + (c + dc) % cols
                for dr, dc in NEAREST]
        options = [s for s in near if free[s]]
        if options:
            free[options[int(draw * len(options))]] = False
            double += 1
        else:
            single += 1
    return double, single


def chain_doubles(length):
    """Exact mean number of doubly anchored molecules on a full open chain."""
    mean = [0.0, 0.0]
    for n in range(2, length + 1):
        total = 0.0
        for i in range(n):
            choices = []
            if i > 0:
                choices.append(1 + mean[i - 1] + mean[n - 1 - i])
            if i < n - 1:
                choices.append(1 + mean[i] + mean[n - 2 - i])
            total += sum(choices) / len(choices)
        mean.append(total / n)
    return mean[length]


# Example: round parameters in the regime of partly dehydroxylated silica.
spacing = 0.45
hydroxyl_density = 2.0
temperature = 473.0
trial_energy = 0.04
site_density = 1 / spacing ** 2
p = hydroxyl_density / site_density
P = partner_formula(p)
kT = boltzmann * temperature / charge

# Exact sums over all fillings, without random numbers.
torus = enumerate_torus(4, 4)
for test_p in (0.05, 0.3, p, 0.8):
    exact_sum, mean_neighbours = torus_partner(torus, test_p)
    assert abs(exact_sum - partner_formula(test_p)) < 1e-9
    assert abs(mean_neighbours - 4 * test_p) < 1e-9
exact_sum, mean_neighbours = torus_partner(torus, p)

# Inversion of the formula against a root search on the exact sum.
target = 0.90
p_target = 1 - (1 - target) ** 0.25
p_root = brentq(lambda x: torus_partner(torus, x)[0] - target, 0.05, 0.95)
assert abs(p_root - p_target) < 1e-8

# Random sampling; 4.5 standard errors allow for chance alone.
samples = []
for test_p in (0.1, 0.3, p, 0.7):
    result = sample_partner(test_p, NEAREST)
    assert result[1] < 2e-3
    assert abs(result[0] - partner_formula(test_p)) < 4.5 * result[1]
    samples.append((test_p, result))
estimate, scatter_error, binomial_error, sampled = samples[2][1]
assert scatter_error > 1.1 * binomial_error

# Longer reach and a missing neighbour site.
reach = sample_partner(p, NEAREST + DIAGONAL)
edge = sample_partner(p, NEAREST[:3])
assert abs(reach[0] - partner_formula(p, 8)) < 4.5 * reach[1]
assert abs(edge[0] - partner_formula(p, 3)) < 4.5 * edge[1]

# Equilibrium correlations. The row method must match the full sum over
# fillings; even lattice sizes let an alternating pattern close on itself.
ratio = trial_energy / kT
for signed_ratio in (ratio, -ratio):
    full_sum = torus_partner(torus, p, signed_ratio)[0]
    assert abs(row_partner(4, 4, p, signed_ratio) - full_sum) < 1e-9
attract = [row_partner(size, size, p, ratio) for size in (6, 8)]
repel = [row_partner(size, size, p, -ratio) for size in (6, 8)]
repel_small = [row_partner(rows, 4, p, -ratio) for rows in (4, 5)]
assert abs(attract[0] - attract[1]) < 0.01
assert abs(repel[0] - repel[1]) < 0.01
assert max(repel) < P < min(attract)

# Competition code on isolated full chains of 12 sites, then on the example.
chains = np.zeros((260, 260), dtype=bool)
chains[::2, :] = True
chains[:, ::13] = False
chain_count = 130 * 20
chain_sampled = saturate(chains)[0] / chain_count
chain_exact = chain_doubles(12)
assert abs(chain_sampled - chain_exact) < 0.06
runs = np.array([saturate(rng.random((260, 260)) < p) for _ in range(10)])
fractions = runs[:, 0] / runs.sum(axis=1)
double_fraction = fractions.mean()
double_error = fractions.std(ddof=1) / np.sqrt(len(runs))
molecule_density = runs.sum() / (len(runs) * 260 ** 2) * site_density
assert double_fraction + 5 * double_error < P

print(f"Lattice spacing: {spacing:.2f} nm")
print(f"Site density: {site_density:.3f} per nm2")
print(f"Hydroxyl density: {hydroxyl_density:.2f} per nm2")
print(f"Occupation probability p: {p:.4f}")
print(f"Probability that one neighbour site is empty: {1 - p:.4f}")
print(f"Probability that all four are empty: {(1 - p) ** 4:.4f}")
print(f"Partner probability P, formula: {P:.4f}")
print(f"Partner probability P, sum over fillings: {exact_sum:.4f}")
print(f"Number of fillings summed: {2 ** 16}")
print(f"Mean number of occupied neighbours: {mean_neighbours:.3f}")
print(f"Fraction of all sites, hydroxyl with partner: {p * P:.4f}")
print(f"Density of hydroxyls with partner: {hydroxyl_density * P:.3f} per nm2")
print(f"Density of isolated hydroxyls: {hydroxyl_density * (1 - P):.3f} per nm2")
print(f"p needed for P = {target:.2f}: {p_target:.4f}")
print(f"Hydroxyl density needed: {p_target * site_density:.3f} per nm2")
print("Sampling: 400 periodic lattices of 100 x 100 sites for each p")
for test_p, result in samples:
    print(f"p = {test_p:.4f}: sampled {result[0]:.5f} +- {result[1]:.5f}, "
          f"formula {partner_formula(test_p):.5f}")
print(f"Hydroxyls sampled in the example: {sampled}")
print(f"Example, error from lattice scatter: {scatter_error:.5f}")
print(f"Example, binomial error: {binomial_error:.5f}")
print(f"Diagonal distance: {np.sqrt(2) * spacing:.3f} nm")
print(f"Eight reachable sites: formula {partner_formula(p, 8):.4f}, "
      f"sampled {reach[0]:.4f}")
print(f"Three neighbour sites: formula {partner_formula(p, 3):.4f}, "
      f"sampled {edge[0]:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Trial neighbour energy: {trial_energy:.3f} eV")
print(f"P with attraction, 6x6 and 8x8 lattice: "
      f"{attract[0]:.4f}, {attract[1]:.4f}")
print(f"P with repulsion, 6x6 and 8x8 lattice: "
      f"{repel[0]:.4f}, {repel[1]:.4f}")
print(f"P with repulsion, 4x4 and 4x5 lattice: "
      f"{repel_small[0]:.4f}, {repel_small[1]:.4f}")
print(f"Chain test, doubly anchored molecules per 12 sites: "
      f"sampled {chain_sampled:.3f}, exact {chain_exact:.3f}")
print(f"Doubly anchored fraction of molecules at saturation: "
      f"{double_fraction:.4f} +- {double_error:.4f}")
print(f"Molecule density at saturation: {molecule_density:.3f} per nm2")
print("OK")
```

It prints:

```
Lattice spacing: 0.45 nm
Site density: 4.938 per nm2
Hydroxyl density: 2.00 per nm2
Occupation probability p: 0.4050
Probability that one neighbour site is empty: 0.5950
Probability that all four are empty: 0.1253
Partner probability P, formula: 0.8747
Partner probability P, sum over fillings: 0.8747
Number of fillings summed: 65536
Mean number of occupied neighbours: 1.620
Fraction of all sites, hydroxyl with partner: 0.3542
Density of hydroxyls with partner: 1.749 per nm2
Density of isolated hydroxyls: 0.251 per nm2
p needed for P = 0.90: 0.4377
Hydroxyl density needed: 2.161 per nm2
Sampling: 400 periodic lattices of 100 x 100 sites for each p
p = 0.1000: sampled 0.34227 +- 0.00108, formula 0.34390
p = 0.3000: sampled 0.75944 +- 0.00057, formula 0.75990
p = 0.4050: sampled 0.87505 +- 0.00034, formula 0.87467
p = 0.7000: sampled 0.99183 +- 0.00006, formula 0.99190
Hydroxyls sampled in the example: 1620733
Example, error from lattice scatter: 0.00034
Example, binomial error: 0.00026
Diagonal distance: 0.636 nm
Eight reachable sites: formula 0.9843, sampled 0.9843
Three neighbour sites: formula 0.7894, sampled 0.7898
Temperature: 473 K
Thermal energy kT: 0.0408 eV
Trial neighbour energy: 0.040 eV
P with attraction, 6x6 and 8x8 lattice: 0.9491, 0.9497
P with repulsion, 6x6 and 8x8 lattice: 0.6689, 0.6726
P with repulsion, 4x4 and 4x5 lattice: 0.6332, 0.6622
Chain test, doubly anchored molecules per 12 sites: sampled 5.133, exact 5.137
Doubly anchored fraction of molecules at saturation: 0.5403 +- 0.0014
Molecule density at saturation: 1.300 per nm2
OK
```
